# Silicon–SiO2 interface phonons from two separately treated oxide modes

## Problem

Electrons in a silicon channel are scattered by polar vibrations of the neighbouring oxide, whose electric field reaches across the interface. The energies of these interface vibrations differ from those of the bulk oxide.

Let silicon fill $z<0$ and SiO$_2$ fill $z>0$. Silicon has the constant relative permittivity $\epsilon_s=11.7$. The oxide has two polar modes with transverse energies $E_1=55.6$ meV and $E_2=138$ meV. Its relative permittivity at energy $E=\hbar\omega$ is

$$
\epsilon(E)=\epsilon_\infty+\frac{f_1E_1^2}{E_1^2-E^2}+\frac{f_2E_2^2}{E_2^2-E^2},
\qquad f_1=\epsilon_0-\epsilon_i,\quad f_2=\epsilon_i-\epsilon_\infty .
$$

The constants $\epsilon_0=3.90$, $\epsilon_i=3.05$ and $\epsilon_\infty=2.50$ describe the oxide below, between and above the two resonances. They are rough typical values, and they are needed because the transverse energies alone do not fix the interface energies.

(a) Find the condition for a vibration bound to the interface, neglecting retardation, damping and free carriers.

(b) Treat the two oxide modes separately and find both interface energies.

(c) Keep both modes together. Find the sign and size of the error made in (b), and say when separation fails.

(d) Place an ideal metal gate behind 2.0 nm of oxide. How far do the energies move?

(e) Estimate the effect of an inversion layer with $n=5\times10^{12}$ cm$^{-2}$, and of a phonon damping width of 5 meV.

(f) Judge how well the energies are known for a real oxide.

For (d) and (e), take the wavevector of an electron of mass $m=0.19$ free-electron masses that starts at rest at the band edge and absorbs one interface phonon.

## Solution

### (a) The interface condition

Without retardation the electric field is $\mathbf F=-\nabla\phi$. There is no free charge, so $\nabla\cdot(\epsilon\nabla\phi)=0$. Inside each uniform medium with $\epsilon\neq0$ this is Laplace's equation. For a wave $e^{iqx}$ along the interface, with $q>0$, it becomes

$$
\frac{d^2\phi}{dz^2}=q^2\phi .
$$

The solutions are $e^{qz}$ and $e^{-qz}$. A bound vibration must decay on both sides, and $\phi$ must be continuous at $z=0$. Therefore

$$
\phi=\phi_0e^{iqx}e^{qz}\ (z<0),\qquad
\phi=\phi_0e^{iqx}e^{-qz}\ (z>0).
$$

The normal displacement is proportional to $-\epsilon\,d\phi/dz$. At the interface it is $-\epsilon_sq\phi_0$ on the silicon side and $+\epsilon q\phi_0$ on the oxide side. Equating the two gives

$$
\boxed{\epsilon(E)+\epsilon_s=0}.
$$

The oxide permittivity must be negative, which happens just above a transverse resonance. The wavevector has cancelled, so in this model the energies do not depend on $q$.

The excluded case $\epsilon(E)=0$ gives the longitudinal modes of the bulk oxide. Their normal displacement $-\epsilon\,d\phi/dz$ is zero in the oxide, so it must also be zero on the silicon side. This requires $\epsilon_sq\phi_0=0$, hence $\phi_0=0$, and these modes produce no field in silicon.

### (b) Separate treatment

**Lower mode.** Near $E_1$ the upper oscillator is driven well below its own resonance and follows the field almost statically. Its term is replaced by its static value $f_2$. Since $\epsilon_\infty+f_2=\epsilon_i$, the condition becomes

$$
\epsilon_i+\epsilon_s+\frac{f_1E_1^2}{E_1^2-X_1}=0,
$$

where $X_1$ is the squared interface energy. Moving the fraction to the other side and multiplying by $X_1-E_1^2$ gives

$$
(\epsilon_i+\epsilon_s)(X_1-E_1^2)=f_1E_1^2 .
$$

Hence

$$
X_1=E_1^2\left(1+\frac{\epsilon_0-\epsilon_i}{\epsilon_i+\epsilon_s}\right)
=E_1^2\,\frac{\epsilon_0+\epsilon_s}{\epsilon_i+\epsilon_s}.
$$

**Upper mode.** Near $E_2$ the lower oscillator is driven above its resonance and responds weakly. Its term is dropped:

$$
\epsilon_\infty+\epsilon_s+\frac{f_2E_2^2}{E_2^2-X_2}=0 .
$$

The same algebra, with $\epsilon_\infty+f_2=\epsilon_i$, gives

$$
X_2=E_2^2\,\frac{\epsilon_i+\epsilon_s}{\epsilon_\infty+\epsilon_s}.
$$

The numbers are

$$
\sqrt{X_1}=55.6\sqrt{\frac{15.60}{14.75}}=55.6\times1.02841=57.18\ \text{meV},
$$

$$
\sqrt{X_2}=138\sqrt{\frac{14.75}{14.20}}=138\times1.01918=140.65\ \text{meV}.
$$

The interface modes therefore lie near **57 and 141 meV**.

The permittivity on the high-energy side of the lower mode is $\epsilon_i$, not $\epsilon_\infty$. Using $\epsilon_\infty$ there would assign the strength of both oscillators to the lower one and give 58.28 meV.

The role of silicon is seen by varying $\epsilon_s$. For $\epsilon_s\to\infty$ both square-root factors tend to 1, and the energies return to the transverse values. Silicon then screens out the field that stiffens the vibration. For $\epsilon_s\to0$ the factors become $\sqrt{\epsilon_0/\epsilon_i}$ and $\sqrt{\epsilon_i/\epsilon_\infty}$, which are the longitudinal ratios of the separate modes. The large permittivity of silicon is why the shifts are only 1.6 and 2.6 meV.

### (c) Both modes together

Write $x=E^2$ and $A=\epsilon_\infty+\epsilon_s$. Multiplying the full condition by $(E_1^2-x)(E_2^2-x)$ gives

$$
A(E_1^2-x)(E_2^2-x)+f_1E_1^2(E_2^2-x)+f_2E_2^2(E_1^2-x)=0 .
$$

Collecting powers of $x$ and dividing by $A$ gives $p(x)=x^2-Sx+P=0$, with

$$
S=E_1^2\left(1+\frac{f_1}{A}\right)+E_2^2\left(1+\frac{f_2}{A}\right),
\qquad
P=E_1^2E_2^2\,\frac{A+f_1+f_2}{A}.
$$

Since $A+f_1+f_2=\epsilon_0+\epsilon_s$,

$$
P=E_1^2E_2^2\,\frac{\epsilon_0+\epsilon_s}{\epsilon_\infty+\epsilon_s}=X_1X_2 .
$$

The factor $\epsilon_i+\epsilon_s$ cancels in the product $X_1X_2$, so separation preserves the product of the roots exactly. It does not preserve their sum. In the present notation,

$$
X_1=E_1^2\left(1+\frac{f_1}{A+f_2}\right),\qquad
X_2=E_2^2\left(1+\frac{f_2}{A}\right),
$$

so the missing part of the sum is

$$
D=S-X_1-X_2=E_1^2f_1\left(\frac1A-\frac1{A+f_2}\right)
=\frac{E_1^2f_1f_2}{A(A+f_2)}>0 .
$$

Inserting $S=X_1+X_2+D$ and $P=X_1X_2$ into the quadratic gives

$$
p(x)=(x-X_1)(x-X_2)-Dx .
$$

Thus $p(X_1)=-DX_1$ and $p(X_2)=-DX_2$ are both negative. An upward-opening parabola is negative only between its roots $x_-<x_+$. Here $X_1<X_2$, so

$$
x_-<X_1<X_2<x_+ .
$$

Separation puts the lower mode too high and the upper mode too low. The field shared by the two oscillators pushes the energies apart.

The size of the error follows from the factored form $p(x)=(x-x_-)(x-x_+)$. Setting $x=X_1$, and then $x=X_2$, gives

$$
X_1-x_-=\frac{DX_1}{x_+-X_1},\qquad
x_+-X_2=\frac{DX_2}{X_2-x_-}.
$$

For the given oxide,

$$
D=\frac{55.6^2\times0.85\times0.55}{14.20\times14.75}=6.90\ \text{meV}^2,
$$

and the quadratic has the roots $\sqrt{x_-}=57.168$ meV and $\sqrt{x_+}=140.677$ meV. Separation is therefore too high by 0.012 meV for the lower mode and too low by 0.029 meV for the upper one. These digits measure the error within the model, not the accuracy for a real oxide.

The roots were also found without assuming the interface condition. Silicon of depth $8/q$ and oxide of depth $6/q$ were divided into 160 and 120 cells. Each oxide cell carried both oscillating polarizations, coupled through Poisson's equation. Diagonalizing their equations of motion gave interface modes at 57.168 and 140.677 meV, in agreement with the quadratic.

The errors stay small compared with the distance $X_2-X_1$ between the squared energies only while $\sqrt{DX_2}$ is small compared with that distance. This ceases to hold well before $D$ itself becomes comparable with it. Getting the shifts from the transverse energies right demands more. Since $D=(X_1-E_1^2)(X_2-E_2^2)/E_2^2$, the error of the upper mode relative to its shift $X_2-E_2^2$ is about $(X_1-E_1^2)/(X_2-X_1)$, and the error of the lower mode relative to its shift $X_1-E_1^2$ is about $(X_1/E_2^2)(X_2-E_2^2)/(X_2-X_1)$. Both are near 1% for the given oxide. A weak mode lying close to a strong one can have its shift badly wrong even though $D$ is tiny. In the extreme case $X_1=X_2=X$, the quadratic becomes $(x-X)^2=Dx$. For $D\ll X$ its roots are $x\simeq X\pm\sqrt{DX}$. The error then grows as $\sqrt D$ instead of $D$, and neither oscillator can be treated as static or inert.

### (d) A nearby metal gate

The electron starts at rest and gains the phonon's energy and its wavevector along the interface:

$$
\frac{\hbar^2q^2}{2m}=E,\qquad q=\frac{\sqrt{2mE}}{\hbar}.
$$

This gives $q=0.534$ nm$^{-1}$ for the lower mode and $0.837$ nm$^{-1}$ for the upper one. The potential falls by a factor $e$ over $1/q=1.87$ and 1.19 nm into the silicon, so carriers close to the interface feel it.

These wavevectors also justify neglecting retardation. With retardation the decay constant $\kappa$ obeys $\kappa^2=q^2-\epsilon\omega^2/c^2$. At the interface mode $|\epsilon|=\epsilon_s$ in both media, so the relative change of $\kappa^2$ has size $\epsilon_s\omega^2/(c^2q^2)$. This is below $10^{-5}$ for both modes.

An ideal gate at $z=t$ forces $\phi(t)=0$. The oxide potential is then

$$
\phi=\phi_0e^{iqx}\,\frac{\sinh q(t-z)}{\sinh qt},
\qquad
-\epsilon\frac{d\phi}{dz}\bigg|_{z=0}=\epsilon q\coth(qt)\,\phi_0e^{iqx}.
$$

Matching this to the silicon side gives $\epsilon\coth(qt)+\epsilon_s=0$, or

$$
\epsilon(E)=-\epsilon_s\tanh(qt).
$$

The gate thus replaces $\epsilon_s$ by the smaller value $\epsilon_s\tanh(qt)$, which raises both energies. With $t=2.0$ nm the products $qt$ are about 1.07 and 1.67. Solving with both oscillators gives 57.48 and 140.84 meV. Relative to the coupled thick-oxide values, the shifts are $+0.3$ and $+0.2$ meV. For $qt\gg1$ the gate has no effect. For $qt\to0$ the condition tends to $\epsilon=0$, and the energies approach the bulk longitudinal ones.

### (e) Inversion electrons and damping

Treat the electrons first as a free sheet at the interface. The force on each electron is $-eF_x$, so for motion at frequency $\omega$ the displacement is $u=eF_x/(m\omega^2)$. The dipole moment per area is

$$
p_x=-neu=-\frac{ne^2F_x}{m\omega^2}.
$$

With $F_x=-iq\phi$, the induced sheet charge is

$$
\sigma=-\frac{\partial p_x}{\partial x}=-iq\,p_x=\frac{ne^2q^2}{m\omega^2}\,\phi .
$$

The normal displacement must jump by $\sigma$. With the vacuum permittivity $\varepsilon_{\rm vac}$ this means $\varepsilon_{\rm vac}q(\epsilon+\epsilon_s)\phi=\sigma$, so

$$
\epsilon(E)+\epsilon_s=\frac{ne^2q}{\varepsilon_{\rm vac}m\omega^2}.
$$

There are now three modes, because the sheet adds its own plasma oscillation. At the wavevector of the lower phonon, $q=0.534$ nm$^{-1}$, and again with thick oxide, they are:

| Position of sheet | Energies (meV) |
|---|---|
| at the interface | 55.1, 111.7, 145.5 |
| 1.5 nm inside silicon | 56.5, 96.2, 141.4 |

The second row comes from the cell calculation of part (c) with the sheet moved into the silicon. For a sheet at the interface, the lowest mode falls below the transverse energy of 55.6 meV. The right-hand side there exceeds $\epsilon_s$, so $\epsilon(E)$ must be positive, as it is below the resonance.

For the lower phonon these values give only the order of magnitude of the shift, because the free-sheet response holds for long wavelengths. The fall below the transverse energy is a result of the free-sheet model and need not occur for real inversion electrons. At this $q$, single electrons can absorb energies up to

$$
\frac{\hbar^2(q^2+2qk_F)}{2m}=142.1\ \text{meV},\qquad k_F=\sqrt{\frac{2\pi n}{g_v}},
$$

at zero temperature with $g_v=2$ valleys. By the choice of $q$, an electron at rest can absorb exactly the energy of the lower phonon. The electrons can therefore damp the modes in this range, an effect that the free sheet leaves out. The middle mode of the table lies well inside the range and is not a sharp plasma oscillation. At the lower phonon, the response of the electron gas at this $q$ has a real part of the screening sign, opposite to that of the free sheet. The mode is then lowered toward the transverse energy but stays above it, so the free sheet overestimates the shift. For the upper phonon, whose own wavevector is the larger $0.837$ nm$^{-1}$, the free sheet does not reliably give even the sign of the shift. A quantitative treatment needs the wavevector- and temperature-dependent response of the electron gas.

For phonon damping, add $-i\gamma E$ to each denominator $E_j^2-E^2$, with $\gamma=5$ meV. The interface loss function $\operatorname{Im}[-1/(\epsilon_s+\epsilon)]$ then peaks at 57.1 and 140.7 meV, with full widths at half maximum of about 5.0 meV. The centres hardly move, but each line is broader than its shift from the transverse energy.

### (f) Comparison with a real oxide

Both kinds of input matter. An error in a transverse energy passes almost unchanged to the interface energy, multiplied by 1.03 for the lower mode and 1.02 for the upper one. The infrared stretching band of amorphous SiO$_2$ is often placed near 1070 cm$^{-1}$, about 133 meV; using that value for $E_2$ would put the upper interface mode near 135 meV. The permittivities are only rough values. The value $\epsilon_\infty=2.50$ is high compared with the square of the refractive index of SiO$_2$ in visible light, roughly 2.1. Using 2.1, with the other inputs fixed, moves the separate upper mode from 140.6 to 142.7 meV. Changing $\epsilon_i$ alone from 2.85 to 3.25 moves the lower mode from 57.6 to 56.8 meV and the upper one from 139.7 to 141.6 meV. Amorphous SiO$_2$ also has a weaker polar band, roughly near 100 meV, which the two-mode model omits. Real gate stacks further break the assumptions of thick oxide and empty silicon. In the estimates above, the gate moves the modes by a few tenths of a meV at the chosen wavevectors (and by more at smaller $q$, about 1 meV for the lower mode at $q=0.27$ nm$^{-1}$), and the inversion layer, treated as a free sheet, moves the lower one by about 0.7 meV when it lies 1.5 nm deep and by about 2 meV when it lies at the interface. All these changes exceed the error of treating the two oxide modes separately. The energies 57 and 141 meV are thus sound results of the stated model. For a device, the changes estimated here suggest an uncertainty of about one meV or more for the lower mode and of several meV for the upper one. The underlying values are listed in the numerical output below.

## Calculated quantities

```
Transverse energies: 55.6, 138.0 meV
Oxide permittivity low, middle, high: 3.90, 3.05, 2.50
Silicon permittivity: 11.7
Strengths f1, f2: 0.85, 0.55
Energy ratios, separate: 1.02841, 1.01918
Separate lower mode: 57.180 meV
Separate upper mode: 140.647 meV
Coupled modes, secular equation: 57.168, 140.677 meV
Coupled modes, grid: 57.168, 140.677 meV
Sum difference D: 6.900 meV^2
Separate minus coupled, lower: +0.0119 meV
Separate minus coupled, upper: -0.0294 meV
Lower mode if eps_inf is wrongly used: 58.28 meV
Upper mode if eps_inf = 2.1: 142.67 meV
Separate modes if eps_mid = 2.85: 57.57, 139.69 meV
Separate modes if eps_mid = 3.25: 56.80, 141.60 meV
Electron mass: 0.19 free-electron masses
Wavevectors for absorption: 0.534, 0.837 1/nm
Potential decay lengths 1/q: 1.87, 1.19 nm
Gate example, oxide thickness: 2.0 nm
Modes with ideal gate: 57.48, 140.84 meV
Electron sheet density: 5.0e+12 cm^-2
Valleys in the sheet: 2
Three modes, sheet at interface: 55.11, 111.74, 145.53 meV
Three modes, sheet 1.5 nm deep: 56.49, 96.15, 141.37 meV
Wavevector used for sheet: 0.534 1/nm
Single-particle continuum edge (0 K): 142.1 meV
Damping width put in: 5.0 meV
Loss peaks: 57.11, 140.65 meV
Loss peak widths: 4.96, 4.98 meV
Retardation parameters: 3.4e-06, 8.5e-06
```
